**Uncovered fraction of an inert plane seeded by latent defects**

The program tests U = exp(−πNg²S) with S = n² − 2qn/p + q(1+q)(1−qⁿ)/p², where N is the defect density, g the radius gain per cycle, p the activation probability per cycle, q = 1 − p and n the cycle number. It asserts that the closed sum equals the explicit sum in rational arithmetic, and it compares the small-p scaling function with quadrature and with the discrete sum. A Monte Carlo simulation in which buried defects cannot activate must reproduce the bare fraction, the fraction below 5 nm, the seed density and the rule for tight clusters within 4.5 standard errors. It also asserts that phantom discs leave the sampled coverage unchanged when the first radius equals g, and that they protrude when it is 0.5 nm. The simulated powers of n in −ln U are 2.046 for p = 0.5, 2.702 for p = 0.02 and 3.004 for p = 0.001, against 2.045, 2.699 and 2.950 from the formula. For rough AlN deposition parameters and p = 0.02, 99 % coverage is reached at cycle 161, and clusters of four defects, each cluster treated as a single point, delay it to cycle 254.

## Verification by program

```python
# Result under test: latent defects (Poisson, density N) on an inert plane activate
# with probability p per cycle and seed discs whose radius grows by g per cycle.
# Uncovered fraction after n cycles: U = exp(-pi N g^2 S), q = 1 - p,
#   S = n^2 - 2 q n / p + q (1 + q) (1 - q^n) / p^2.
# -ln U grows as n^2 for p n >> 1 and as n^3 for p n << 1 (with n >> 1).
# Lengths are in nm inside the program; densities are printed in cm^-2.
from fractions import Fraction
import numpy as np
from scipy.integrate import quad

rng = np.random.default_rng(20)
PER_CM2 = 1e14                 # one nm^-2 expressed in cm^-2
density = 0.01                 # latent defects per nm^2
step = 0.1                     # radius gain per cycle, nm
p_main, p_fast, p_slow = 0.02, 0.5, 0.001
side = 100.0                   # edge of the periodic simulation cell, nm
pixels = 32
runs = 250
test_height = 5.0              # film height used to test the height law, nm
leaky_height = 2.0             # rough thickness for tunnelling leakage, nm
target = 0.01                  # uncovered fraction that defines closure


def closed_sum(n, p):
    q = 1 - p
    return n**2 - 2*q*n/p + q*(1 + q)*(1 - q**n)/p**2


def exponent(n, p, dens=density, growth=step):
    return np.pi*dens*growth**2*closed_sum(n, p)


def explicit_exponent(n, p, first=step, height=0.0):
    """Sum over activation cycles, for any first radius and film height."""
    k = np.arange(1, n + 1)
    radius = first + step*(n - k)
    area = np.pi*np.maximum(radius**2 - height**2, 0)
    return density*np.sum(p*(1 - p)**(k - 1)*area)


def closure(function):
    """First cycle at which the uncovered fraction is at or below target."""
    for n in range(1, 5000):
        if np.exp(-function(n)) <= target:
            return n
    raise RuntimeError("no closure found")


def periodic_square(a, b):
    d = np.abs(a[:, None] - b[None, :])
    return np.minimum(d, side - d)**2


def simulate(p, cycles, first=step, copies=1):
    """Growth in which covered defects cannot activate; phantoms for comparison."""
    last = max(cycles)
    assert first + step*last < side/2
    bare = np.zeros((runs, len(cycles)))
    thin = np.zeros((runs, len(cycles)))
    seeds = np.zeros(runs)
    mismatch = 0
    grid = (np.arange(pixels) + 0.5)*side/pixels
    for run in range(runs):
        count = rng.poisson(density*side**2/copies)
        pos = np.repeat(rng.random((count, 2))*side, copies, axis=0)
        trials = rng.random((len(pos), last)) < p
        hit = trials.any(axis=1)
        birth = trials.argmax(axis=1)[hit] + 1
        pos = pos[hit]
        order = np.argsort(birth, kind="stable")
        birth, pos = birth[order], pos[order]
        dist = np.sqrt(periodic_square(pos[:, 0], pos[:, 0])
                       + periodic_square(pos[:, 1], pos[:, 1]))
        real = np.zeros(len(pos), dtype=bool)
        for i in range(len(pos)):
            # radii at the end of the cycle before this activation
            radius = first + step*(birth[i] - 1 - birth)
            covered = real & (birth < birth[i]) & (dist[i] <= radius)
            real[i] = not covered.any()
        seeds[run] = real.sum()/side**2
        d2 = (periodic_square(grid, pos[:, 0])[:, None, :]
              + periodic_square(grid, pos[:, 1])[None, :, :])
        for c, n in enumerate(cycles):
            r2 = np.where(birth <= n, (first + step*(n - birth))**2, -np.inf)
            everyone = (r2 - d2).max(axis=-1, initial=-np.inf)
            r2_real = np.where(real, r2, -np.inf)
            height2 = (r2_real - d2).max(axis=-1, initial=-np.inf)
            bare[run, c] = np.mean(height2 < 0)
            thin[run, c] = np.mean(height2 < test_height**2)
            mismatch += np.sum((everyone >= 0) != (height2 >= 0))
    return bare, thin, seeds, mismatch/(runs*len(cycles)*pixels**2)


def agrees(samples, expected):
    """Mean within 4.5 standard errors of the expected value."""
    error = samples.std(ddof=1)/np.sqrt(len(samples))
    return abs(samples.mean() - expected) <= 4.5*error + 1e-9


# Closed sum against the explicit sum, in exact rational arithmetic
for p in (Fraction(1, 50), Fraction(1, 2), Fraction(1, 1), Fraction(3, 7)):
    for n in (1, 2, 7, 40):
        direct = sum(p*(1 - p)**(n - j)*j**2 for j in range(1, n + 1))
        assert direct == closed_sum(n, p)

# Scaling function against quadrature and against the discrete sum
for x in (0.3, 2.0, 9.0):
    scaling = x**2 - 2*x + 2*(1 - np.exp(-x))
    integral = quad(lambda t: (x - t)**2*np.exp(-t), 0, x)[0]
    assert abs(integral/scaling - 1) < 1e-9
    small_p = 1e-4
    discrete = explicit_exponent(round(x/small_p), small_p)
    discrete /= np.pi*density*step**2
    # relative excess of the discrete sum: 3/(2n) for small x, about 2/n for large x
    assert abs(discrete*small_p**2/scaling - 1) < 1e-3

# Leading corrections to the slow law
n, p = 1000, 1e-4
ratio = explicit_exponent(n, p)/(np.pi*density*step**2*p*n**3/3)
assert abs(ratio - (1 - p*n/4 + 1.5/n)) < 1e-3   # next term is (p n)^2/20

print(f"defect density {density*PER_CM2:.1e} cm^-2")
print(f"radius gain {step:.2f} nm per cycle")
print(f"pi N g^2 = {np.pi*density*step**2:.4e}")
print(f"simulation: {runs} periodic cells, edge {side:.0f} nm")

measured_power = {}
for name, p in (("fast", p_fast), ("main", p_main), ("slow", p_slow)):
    late = next(n for n in range(1, 5000) if np.exp(-exponent(n, p)) < 0.3)
    cycles = (late//2, late)
    bare, thin, seeds, mismatch = simulate(p, cycles)
    assert mismatch == 0       # phantoms never change the covered region
    print(f"-- {name} activation, p = {p}")
    for c, n in enumerate(cycles):
        formula = np.exp(-exponent(n, p))
        error = bare[:, c].std(ddof=1)/np.sqrt(runs)
        assert error < 0.015 and agrees(bare[:, c], formula)
        thin_formula = np.exp(-explicit_exponent(n, p, height=test_height))
        assert agrees(thin[:, c], thin_formula)
        print(f"n = {n}: U formula {formula:.4f}, "
              f"simulated {bare[:, c].mean():.4f} +- {error:.4f}")
    print(f"fraction below {test_height:.0f} nm at n = {late}: formula "
          f"{thin_formula:.4f}, simulated {thin[:, 1].mean():.4f}")
    k = np.arange(1, late + 1)
    seed_formula = density*np.sum(p*(1 - p)**(k - 1)*np.exp(-exponent(k - 1, p)))
    assert agrees(seeds, seed_formula)
    print(f"seeds formed by n = {late}: formula {seed_formula*PER_CM2:.3e}, "
          f"simulated {seeds.mean()*PER_CM2:.3e} cm^-2")
    span = np.log(cycles[1]/cycles[0])
    mean_bare = bare.mean(axis=0)
    power = np.log(np.log(mean_bare[1])/np.log(mean_bare[0]))/span
    power_formula = np.log(exponent(cycles[1], p)/exponent(cycles[0], p))/span
    measured_power[name] = power
    print(f"power of n in -ln U: formula {power_formula:.3f}, "
          f"simulated {power:.3f}")
    if name == "main":
        main_late, scatter = late, bare[:, 1].std(ddof=1)
assert abs(measured_power["fast"] - 2) < 0.15
assert abs(measured_power["slow"] - 3) < 0.20

# Tight clusters, all c defects at one point: density N/c and activation
# probability 1 - q^c (only approximate for clusters of finite size)
copies = 4
p_cluster = 1 - (1 - p_main)**copies
clustered = simulate(p_main, (main_late,), copies=copies)[0][:, 0]
cluster_formula = np.exp(-exponent(main_late, p_cluster, density/copies))
assert agrees(clustered, cluster_formula)
assert not agrees(clustered, np.exp(-exponent(main_late, p_main)))

# A first radius above the gain per cycle lets phantoms protrude
nucleus = 0.5
protrusion = simulate(p_main, (main_late,), first=nucleus)[3]
assert protrusion > 0

print(f"-- closure: uncovered fraction {target}")
log_target = np.log(1/target)
unit = np.pi*density*step**2
for p in (p_fast, p_main, p_slow):
    n = closure(lambda m: exponent(m, p))
    quadratic = np.sqrt(log_target/unit)
    cubic = (3*log_target/(unit*p))**(1/3)
    print(f"p = {p}: n = {n}, p n = {p*n:.3f}, greatest height {n*step:.1f} nm; "
          f"n_fast {quadratic:.1f}, n_slow {cubic:.1f}")

print(f"-- main case, p = {p_main}")
print(f"mean delay q/p = {(1 - p_main)/p_main:.1f} cycles")
for n in (50, 100, 150):
    print(f"n = {n}: S = {closed_sum(n, p_main):.1f}, "
          f"-ln U = {exponent(n, p_main):.4f}, "
          f"U = {np.exp(-exponent(n, p_main)):.4f}")

print("-- neglected effects, main case")
n_main = closure(lambda m: exponent(m, p_main))
n_cluster = closure(lambda m: exponent(m, p_cluster, density/copies))
n_mixed = closure(lambda m: 0.5*exponent(m, 0.1*p_main)
                  + 0.5*exponent(m, 1.9*p_main))
n_lateral = closure(lambda m: exponent(m, p_main, growth=0.8*step))
n_nucleus = closure(lambda m: explicit_exponent(m, p_main, first=nucleus))
n_half = closure(lambda m: exponent(m, p_main/2))
print(f"closure, model as derived: {n_main} cycles")
print(f"closure, tight clusters of {copies}: {n_cluster} cycles")
print(f"U at n = {main_late}, clusters: formula {cluster_formula:.4f}, "
      f"simulated {clustered.mean():.4f}")
print(f"closure, half the defects at 0.1 p, half at 1.9 p: {n_mixed} cycles")
print(f"closure, lateral growth 20 % slower: {n_lateral} cycles")
print(f"closure, first radius {nucleus} nm, phantoms kept: {n_nucleus} cycles")
print(f"area wrongly covered by phantoms then, n = {main_late}: {protrusion:.1e}")
print(f"closure, p halved: {n_half} cycles")
squares = sum(j**2 for j in range(1, n_main + 1))
plane_rate = 0.1*exponent(n_main, p_main)/(np.pi*step**2*squares)
print(f"defect-free-plane nucleation adding 10 % to -ln U at closure: "
      f"{plane_rate*PER_CM2:.2e} cm^-2 per cycle")
print(f"initial defect activation rate N p: "
      f"{density*p_main*PER_CM2:.2e} cm^-2 per cycle")
print(f"scatter of U between cells at n = {main_late}: {scatter:.3f} (std)")
leaky = np.exp(-explicit_exponent(n_main, p_main, height=leaky_height))
print(f"at closure: bare {np.exp(-exponent(n_main, p_main)):.5f}, "
      f"bare or below {leaky_height:.0f} nm {leaky:.5f}")
print("finished without a failed check")
```

Output:

```
defect density 1.0e+12 cm^-2
radius gain 0.10 nm per cycle
pi N g^2 = 3.1416e-04
simulation: 250 periodic cells, edge 100 nm
-- fast activation, p = 0.5
n = 31: U formula 0.7532, simulated 0.7550 +- 0.0014
n = 63: U formula 0.2987, simulated 0.3015 +- 0.0027
fraction below 5 nm at n = 63: formula 0.6552, simulated 0.6572
seeds formed by n = 63: formula 9.994e+11, simulated 9.945e+11 cm^-2
power of n in -ln U: formula 2.045, simulated 2.046
-- main activation, p = 0.02
n = 47: U formula 0.8342, simulated 0.8341 +- 0.0015
n = 95: U formula 0.2979, simulated 0.2968 +- 0.0033
fraction below 5 nm at n = 95: formula 0.5193, simulated 0.5199
seeds formed by n = 95: formula 7.421e+11, simulated 7.450e+11 cm^-2
power of n in -ln U: formula 2.699, simulated 2.702
-- slow activation, p = 0.001
n = 115: U formula 0.8548, simulated 0.8574 +- 0.0032
n = 230: U formula 0.2975, simulated 0.2909 +- 0.0069
fraction below 5 nm at n = 230: formula 0.3424, simulated 0.3366
seeds formed by n = 230: formula 1.625e+11, simulated 1.641e+11 cm^-2
power of n in -ln U: formula 2.950, simulated 3.004
-- closure: uncovered fraction 0.01
p = 0.5: n = 123, p n = 61.500, greatest height 12.3 nm; n_fast 121.1, n_slow 44.5
p = 0.02: n = 161, p n = 3.220, greatest height 16.1 nm; n_fast 121.1, n_slow 130.0
p = 0.001: n = 363, p n = 0.363, greatest height 36.3 nm; n_fast 121.1, n_slow 353.0
-- main case, p = 0.02
mean delay q/p = 49.0 cycles
n = 50: S = 684.4, -ln U = 0.2150, U = 0.8065
n = 100: S = 4407.7, -ln U = 1.3847, U = 0.2504
n = 150: S = 12416.7, -ln U = 3.9008, U = 0.0202
-- neglected effects, main case
closure, model as derived: 161 cycles
closure, tight clusters of 4: 254 cycles
U at n = 95, clusters: formula 0.5743, simulated 0.5844
closure, half the defects at 0.1 p, half at 1.9 p: 184 cycles
closure, lateral growth 20 % slower: 193 cycles
closure, first radius 0.5 nm, phantoms kept: 157 cycles
area wrongly covered by phantoms then, n = 95: 4.3e-05
closure, p halved: 188 cycles
defect-free-plane nucleation adding 10 % to -ln U at closure: 1.05e+09 cm^-2 per cycle
initial defect activation rate N p: 2.00e+10 cm^-2 per cycle
scatter of U between cells at n = 95: 0.052 (std)
at closure: bare 0.00955, bare or below 2 nm 0.01076
finished without a failed check
```
